# Parity and optical absorption at the band edge of rutile tin dioxide: verification in Python

```python
"""
Input: in rutile SnO2 both band edges at k=0 are even under inversion.
The model is set up to have such edges and does not test their parity: its
O-O hopping stops at 0.33 nm, and including the next O-O shell, at 0.344 nm,
would make its edge transition dipole allowed.
Result under test: between the even edges of this model the dipole element
<c|p|v> vanishes at k=0.  Near k=0
  p_x = hbar*Lam*k_x,  p_y = -hbar*Lam*k_y,  p_z = O(k^3),
and with D = photon energy - gap the independent-particle absorption is
  alpha = e^2 Lam^2 (2 mu_x)^2 (2 mu_z)^(1/2) D^(3/2)
          / (6 pi eps0 n c m^2 omega hbar^3)          for E perpendicular to c.
Symbols: c, v = conduction and valence edge; mu_x, mu_z = reduced masses;
n = refractive index; m = free-electron mass; Lam = dimensionless slope.
Model: tight binding, Sn s and p, O p; energies in eV, lengths in nm.
The velocity element V = <c|dH/dk|v> (eV nm) gives p = (m/hbar) V.
"""
import itertools
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

EV = sc.e
H2M = sc.hbar**2 / sc.m_e / EV * 1e18          # hbar^2/m in eV nm^2

# ---------- rough structure and round model parameters ----------
A_LAT, C_LAT, U_OX = 0.474, 0.319, 0.307
GAP = 3.6
SN_P_ABOVE_S = 6.0
V_SP, V_PPS, V_PPP = 2.5, 3.0, -0.5            # Sn-O at 0.205 nm
O_PPS, O_PPP = 0.6, -0.1                       # O-O at 0.29 nm
N_REF, EPS_STATIC, EXCESS = 2.0, 10.0, 0.2
PHONON, TEMP, D_ATOM = 0.05, 300.0, 0.05

CELL = np.array([A_LAT, A_LAT, C_LAT])
FRAC = np.array([[0, 0, 0], [.5, .5, .5],
                 [U_OX, U_OX, 0], [-U_OX, -U_OX, 0],
                 [.5 + U_OX, .5 - U_OX, .5], [.5 - U_OX, .5 + U_OX, .5]])
START = [0, 4, 8, 11, 14, 17]
NORB, VB, CB = 20, 11, 12                      # 24 electrons fill 12 bands


def hoppings(tin_shift=(0.0, 0.0, 0.0)):
    """All hopping vectors and their orbital matrices."""
    pos = FRAC * CELL
    pos[:2] += np.array(tin_shift)
    vectors, matrices = [], []
    for i, j in itertools.product(range(6), repeat=2):
        if i < 2 and j < 2:
            continue
        for cell in itertools.product(range(-2, 3), repeat=3):
            d = pos[j] + np.array(cell) * CELL - pos[i]
            r = np.linalg.norm(d)
            both_oxygen = i >= 2 and j >= 2
            if r < 1e-6 or r > (0.33 if both_oxygen else 0.26):
                continue
            u = d / r
            t = np.zeros((NORB, NORB))
            a, b = START[i], START[j]
            if both_oxygen:
                s = (0.29 / r)**3
                t[a:a+3, b:b+3] = s * ((O_PPS - O_PPP) * np.outer(u, u)
                                       + O_PPP * np.eye(3))
            else:
                s = (0.205 / r)**2
                pp = s * ((V_PPS - V_PPP) * np.outer(u, u)
                          + V_PPP * np.eye(3))
                if i < 2:
                    t[a, b:b+3] = s * V_SP * u
                    t[a+1:a+4, b:b+3] = pp
                else:
                    t[a:a+3, b] = -s * V_SP * u
                    t[a:a+3, b+1:b+4] = pp
            vectors.append(d)
            matrices.append(t)
    return np.array(vectors), np.array(matrices)


def onsite(level):
    e = np.zeros(NORB)
    for a in (0, 4):
        e[a] = level
        e[a+1:a+4] = level + SN_P_ABOVE_S
    return np.diag(e)


def ham(k, hop, site):
    phase = np.exp(1j * hop[0] @ k)
    return np.tensordot(phase, hop[1], axes=(0, 0)) + site


def grad(k, hop):
    phase = np.exp(1j * hop[0] @ k)
    return [np.tensordot(1j * hop[0][:, a] * phase, hop[1], axes=(0, 0))
            for a in range(3)]


HOP = hoppings()
ZERO = np.zeros(3)


def gap_at_centre(level):
    e = np.linalg.eigvalsh(ham(ZERO, HOP, onsite(level)))
    return e[CB] - e[VB]


tin_level = brentq(lambda x: gap_at_centre(x) - GAP, 3.0, 9.0, xtol=1e-13)
SITE = onsite(tin_level)

# ---------- inversion about a tin site and the selection rule ----------
P = np.zeros((NORB, NORB))
for i, j in enumerate([0, 1, 3, 2, 5, 4]):
    a, b = START[i], START[j]
    if i < 2:
        P[b, a] = 1.0
        a, b = a + 1, b + 1
    P[b:b+3, a:a+3] = -np.eye(3)
k_test = np.array([1.3, -0.7, 2.1])
assert np.allclose(P @ ham(k_test, HOP, SITE) @ P, ham(-k_test, HOP, SITE))

E0, W0 = np.linalg.eigh(ham(ZERO, HOP, SITE))
G0 = grad(ZERO, HOP)
parity = np.array([(W0[:, n].conj() @ P @ W0[:, n]).real for n in range(NORB)])
assert abs(parity[VB] - 1) < 1e-8 and abs(parity[CB] - 1) < 1e-8
wc, wv = W0[:, CB], W0[:, VB]
v_centre = max(abs(wc.conj() @ g @ wv) for g in G0)
assert v_centre < 1e-10
tin_s_valence = sum(abs(wv[a])**2 for a in (0, 4))
tin_s_conduction = sum(abs(wc[a])**2 for a in (0, 4))
assert tin_s_valence < 1e-12
same_phase = (wc[0] * wc[4].conj()).real
assert same_phase > 0

# Intra-atomic tin s-p dipoles obey the same rule.
dipole = []
for a in range(3):
    d_mat = np.zeros((NORB, NORB))
    for s in (0, 4):
        d_mat[s, s+1+a] = d_mat[s+1+a, s] = D_ATOM
    dipole.append(d_mat)


def elements(k, hop=HOP, with_atomic=False):
    h = ham(k, hop, SITE)
    e, w = np.linalg.eigh(h)
    ops = grad(k, hop)
    if with_atomic:
        ops = [g + 1j * (h @ d - d @ h) for g, d in zip(ops, dipole)]
    v = np.array([w[:, CB].conj() @ g @ w[:, VB] for g in ops])
    return e, w, v


assert np.max(abs(elements(ZERO, with_atomic=True)[2])) < 1e-10

# A polar displacement of tin along x breaks inversion and opens the edge.
mass_o = 16 * sc.atomic_mass
x_ph = PHONON * EV / (2 * sc.k * TEMP)
rms = np.sqrt(sc.hbar**2 / (2 * mass_o * PHONON * EV) / np.tanh(x_ph)) * 1e9
v_polar = abs(elements(ZERO, hop=hoppings((rms, 0, 0)))[2][0])
assert v_polar > 1e6 * max(v_centre, 1e-14)

# ---------- linear slope: perturbation sum against diagonalisation ----------
slope = np.zeros((3, 3), complex)
for a in range(3):
    for b in range(3):
        second = np.tensordot(-HOP[0][:, a] * HOP[0][:, b], HOP[1],
                              axes=(0, 0))
        total = wc.conj() @ second @ wv
        for n in range(NORB):
            if parity[n] > 0:                   # odd intermediate states only
                continue
            wn = W0[:, n]
            total += ((wc.conj() @ G0[a] @ wn) * (wn.conj() @ G0[b] @ wv)
                      / (E0[VB] - E0[n]))
            total += ((wc.conj() @ G0[b] @ wn) * (wn.conj() @ G0[a] @ wv)
                      / (E0[CB] - E0[n]))
        slope[a, b] = total
S = abs(slope[0, 0])
assert S > 1e-5
assert np.allclose(slope / slope[0, 0], np.diag([1, -1, 0]), atol=1e-7)
K_SMALL = 0.01
for b in range(3):
    v_num = abs(elements(K_SMALL * np.eye(3)[b])[2]) / K_SMALL
    assert np.allclose(v_num, abs(slope[:, b]), atol=2e-3 * S)
v_diag = elements(K_SMALL * np.array([1, 1, 0]) / np.sqrt(2))[2]
assert abs(v_diag[0] + v_diag[1]) / np.sqrt(2) < 2e-3 * S * K_SMALL
assert abs(abs(v_diag[0] - v_diag[1]) / np.sqrt(2) / (S * K_SMALL) - 1) < 2e-3
LAM = S / H2M
atomic_ratio = abs(elements(np.array([K_SMALL, 0, 0]),
                            with_atomic=True)[2][0]) / K_SMALL / S

# ---------- masses from finite differences ----------


def inverse_masses(axis):
    step = 0.02
    e = np.linalg.eigvalsh(ham(step * np.eye(3)[axis], HOP, SITE))
    curv = 2 * (e - E0) / step**2 / H2M
    return curv[CB], -curv[VB]


icx, ivx = inverse_masses(0)
icz, ivz = inverse_masses(2)
MUX, MUZ = 1 / (icx + ivx), 1 / (icz + ivz)
assert MUX > 0 and MUZ > 0

# ---------- golden-rule integral over surfaces of the full bands ----------


def surface(excess):
    """Integrals of |V_x|^2, |V_z|^2 and 1 times delta(E_cv-GAP-excess)."""
    node, weight = np.polynomial.legendre.leggauss(8)
    node, weight = (node + 1) / 2, weight / 2
    out = np.zeros(3)
    for ct, w1 in zip(node, weight):
        st = np.sqrt(1 - ct**2)
        for f, w2 in zip(node, weight):
            phi = f * np.pi / 2
            u = np.array([st * np.cos(phi), st * np.sin(phi), ct])
            k0 = np.sqrt(excess / (0.5 * H2M * (st**2 / MUX + ct**2 / MUZ)))

            def miss(k):
                e = np.linalg.eigvalsh(ham(k * u, HOP, SITE))
                return e[CB] - e[VB] - GAP - excess
            k = brentq(miss, 0.5 * k0, 2.5 * k0, xtol=1e-11)
            _, w, v = elements(k * u)
            g = sum(x * y for x, y in zip(u, grad(k * u, HOP)))
            rate = (w[:, CB].conj() @ g @ w[:, CB]
                    - w[:, VB].conj() @ g @ w[:, VB]).real
            measure = 8 * w1 * w2 * np.pi / 2 * k**2 / abs(rate)
            out += measure * np.array([abs(v[0])**2, abs(v[2])**2, 1.0])
    return out


def alpha_from_integral(integral, excess):
    """Absorption in 1/cm from an integral in eV/nm."""
    return sc.alpha * integral / (np.pi * N_REF * (GAP + excess)) * 1e7


def alpha_forbidden(excess):
    omega = (GAP + excess) * EV / sc.hbar
    top = (sc.e**2 * LAM**2 * (2 * MUX * sc.m_e)**2
           * np.sqrt(2 * MUZ * sc.m_e) * (excess * EV)**1.5)
    return top / (6 * np.pi * sc.epsilon_0 * N_REF * sc.c * sc.m_e**2
                  * omega * sc.hbar**3) / 100


def alpha_allowed(excess, v_elem):
    omega = (GAP + excess) * EV / sc.hbar
    p = sc.m_e / sc.hbar * v_elem * EV * 1e-9
    top = (sc.e**2 * p**2 * 2 * MUX * sc.m_e
           * np.sqrt(2 * MUZ * sc.m_e) * np.sqrt(excess * EV))
    return top / (2 * np.pi * sc.epsilon_0 * N_REF * sc.c * sc.m_e**2
                  * omega * sc.hbar**3) / 100


LOW, HIGH = 0.25e-3, 1e-3
s_low, s_high = surface(LOW), surface(HIGH)
powers = np.log(s_high / s_low) / np.log(HIGH / LOW)
assert abs(powers[0] - 1.5) < 0.02
assert abs(powers[1] - 3.5) < 0.1
assert abs(powers[2] - 0.5) < 0.02
ratio_low = alpha_from_integral(s_low[0], LOW) / alpha_forbidden(LOW)
assert abs(ratio_low - 1) < 0.03
assert abs(alpha_from_integral(s_low[2] * 0.5**2, LOW)
           / alpha_allowed(LOW, 0.5) - 1) < 0.03

# ---------- golden-rule prefactor against a classical oscillator ----------
# Units hbar = m = omega0 = plasma frequency = 1; weak damping.
x = np.linspace(-8, 8, 401)
dx = x[1] - x[0]
h_osc = (np.diag(1 / dx**2 + x**2 / 2)
         - np.diag(np.ones(400), 1) / (2 * dx**2)
         - np.diag(np.ones(400), -1) / (2 * dx**2))
_, w_osc = np.linalg.eigh(h_osc)
p_osc = abs(w_osc[:, 1] @ np.gradient(w_osc[:, 0], dx))
damp = 1e-3
area = quad(lambda w: damp * w / ((1 - w*w)**2 + (damp * w)**2), 0, 3,
            points=[0.99, 1.0, 1.01], limit=400)[0]
assert abs(np.pi * p_osc**2 / area - 1) < 0.01

# ---------- deeper valence bands that are dipole allowed ----------


def first_allowed(axis):
    for n in range(VB - 1, -1, -1):
        if abs(wc.conj() @ G0[axis] @ W0[:, n]) > 1e-4:
            group = [j for j in range(VB) if abs(E0[j] - E0[n]) < 1e-7]
            strength = np.sqrt(sum(abs(wc.conj() @ G0[axis] @ W0[:, j])**2
                                   for j in group))
            assert all(parity[j] < -0.999 for j in group)
            return E0[CB] - E0[n], strength
    raise AssertionError("no allowed valence state")


ex_allowed, vx_allowed = first_allowed(0)
ez_allowed, vz_allowed = first_allowed(2)

# ---------- coarse scan for the absolute band edges ----------
scan = []
for f in itertools.product(np.linspace(0, 1, 6), repeat=3):
    e = np.linalg.eigvalsh(ham(np.array(f) * np.pi / CELL, HOP, SITE))
    scan.append((e[VB] - E0[VB], e[CB] - E0[CB]))
scan = np.array(scan)

# ---------- Coulomb factor for a p-like continuum ----------
mu_mean = 3 / (2 / MUX + 1 / MUZ)
rydberg = sc.value('Rydberg constant times hc in eV') * mu_mean / EPS_STATIC**2


def coulomb_factor(excess):
    s = np.sqrt(rydberg / excess)
    return 2 * np.pi * s / (1 - np.exp(-2 * np.pi * s)) * (1 + s**2)


rho = mp.mpf('1e-5')
eta = -mp.sqrt(rydberg / EXCESS)
wave_ratio = float((mp.coulombf(1, eta, rho) / (rho**2 / 3))**2)
assert abs(wave_ratio / coulomb_factor(EXCESS) - 1) < 1e-3

# ---------- worked numbers ----------
full = surface(EXCESS)
a_law = alpha_forbidden(EXCESS)
a_full = alpha_from_integral(full[0], EXCESS)
a_full_z = alpha_from_integral(full[1], EXCESS)
a_allow = alpha_allowed(EXCESS, vx_allowed)
k_x = np.sqrt(2 * MUX * EXCESS / H2M)
q_ph = N_REF * (GAP + EXCESS) * EV / (sc.hbar * sc.c) * 1e-9
v2_mean = S**2 * k_x**2 / 3


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("lattice constant a (rough)", A_LAT, "nm")
show("lattice constant c (rough)", C_LAT, "nm")
show("oxygen coordinate u (rough)", U_OX)
show("direct gap (set)", GAP, "eV")
show("tin p level above tin s level (set)", SN_P_ABOVE_S, "eV")
show("Sn-O hopping sp sigma (set)", V_SP, "eV")
show("Sn-O hopping pp sigma (set)", V_PPS, "eV")
show("Sn-O hopping pp pi (set)", V_PPP, "eV")
show("O-O hopping pp sigma (set)", O_PPS, "eV")
show("O-O hopping pp pi (set)", O_PPP, "eV")
show("tin s level above oxygen p level", tin_level, "eV")
show("parity of valence edge", parity[VB], fmt="+.3f")
show("parity of conduction edge", parity[CB], fmt="+.3f")
show("tin s weight in conduction edge", tin_s_conduction)
show("largest |V| between edges at k=0", v_centre, "eV nm", ".1e")
show("highest valence energy in scan minus centre", scan[:, 0].max(), "eV")
show("lowest conduction energy in scan minus centre", scan[:, 1].min(), "eV")
show("smallest direct gap in scan", (scan[:, 1]-scan[:, 0]).min()+GAP, "eV")
show("electron mass along x", 1 / icx, "m")
show("electron mass along z", 1 / icz, "m")
show("hole mass along x (negative: band rises)", 1 / ivx, "m")
show("hole mass along z (negative: band rises)", 1 / ivz, "m")
show("reduced mass along x", MUX, "m")
show("reduced mass along z", MUZ, "m")
show("slope of V_x with k_x", S, "eV nm^2")
show("dimensionless slope Lam", LAM)
show("slope ratio L_yy/L_xx", (slope[1, 1] / slope[0, 0]).real, fmt=".4f")
show("fitted power, E perpendicular to c", powers[0], fmt=".4f")
show("fitted power, E parallel to c", powers[1], fmt=".4f")
show("fitted power, joint density of states", powers[2], fmt=".4f")
show("full-band/closed-formula ratio at 0.25 meV", ratio_low, fmt=".4f")
show("first allowed energy, E perpendicular to c", ex_allowed, "eV")
show("first allowed energy, E parallel to c", ez_allowed, "eV")
show("|V| of first allowed, E perpendicular to c", vx_allowed, "eV nm")
show("|V| of first allowed, E parallel to c", vz_allowed, "eV nm")
show("refractive index (rough)", N_REF)
show("excess photon energy", EXCESS, "eV")
show("wavevector along x at that excess", k_x, "1/nm")
show("absorption, forbidden-edge formula", a_law, "1/cm")
show("absorption, full bands, E perp. c, edge pair", a_full, "1/cm")
show("absorption, full bands, E par. c, edge pair", a_full_z, "1/cm")
show("absorption if edge were allowed", a_allow, "1/cm")
show("allowed/forbidden ratio", a_allow / a_law)
show("neglected: full-band/formula ratio at excess", a_full / a_law)
show("static permittivity (rough)", EPS_STATIC)
show("neglected: exciton Rydberg", rydberg * 1e3, "meV")
show("neglected: Coulomb factor at excess", coulomb_factor(EXCESS))
show("photon wavevector", q_ph, "1/nm")
show("neglected: (photon/carrier wavevector)^2", (q_ph / k_x)**2)
show("phonon energy (rough)", PHONON * 1e3, "meV")
show("temperature", TEMP, "K")
show("rms polar displacement estimate", rms * 1e3, "pm")
show("|V_x| at k=0 with that displacement", v_polar, "eV nm")
show("neglected: displaced/k-linear strength", v_polar**2 / v2_mean)
show("tin s-p atomic dipole length (rough)", D_ATOM, "nm")
show("neglected: slope ratio with atomic dipoles", atomic_ratio)
print("all tests passed")
```

Running it gives:

```
lattice constant a (rough): 0.474 nm
lattice constant c (rough): 0.319 nm
oxygen coordinate u (rough): 0.307
direct gap (set): 3.6 eV
tin p level above tin s level (set): 6 eV
Sn-O hopping sp sigma (set): 2.5 eV
Sn-O hopping pp sigma (set): 3 eV
Sn-O hopping pp pi (set): -0.5 eV
O-O hopping pp sigma (set): 0.6 eV
O-O hopping pp pi (set): -0.1 eV
tin s level above oxygen p level: 5.152 eV
parity of valence edge: +1.000
parity of conduction edge: +1.000
tin s weight in conduction edge: 0.9605
largest |V| between edges at k=0: 4.8e-16 eV nm
highest valence energy in scan minus centre: -3.775e-15 eV
lowest conduction energy in scan minus centre: 4.441e-15 eV
smallest direct gap in scan: 3.6 eV
electron mass along x: 0.4294 m
electron mass along z: 0.3073 m
hole mass along x (negative: band rises): 1.525 m
hole mass along z (negative: band rises): 2.606 m
reduced mass along x: 0.335 m
reduced mass along z: 0.2749 m
slope of V_x with k_x: 0.07224 eV nm^2
dimensionless slope Lam: 0.948
slope ratio L_yy/L_xx: -1.0000
fitted power, E perpendicular to c: 1.4996
fitted power, E parallel to c: 3.4996
fitted power, joint density of states: 0.5002
full-band/closed-formula ratio at 0.25 meV: 0.9998
first allowed energy, E perpendicular to c: 4.452 eV
first allowed energy, E parallel to c: 5.057 eV
|V| of first allowed, E perpendicular to c: 0.516 eV nm
|V| of first allowed, E parallel to c: 0.8694 eV nm
refractive index (rough): 2
excess photon energy: 0.2 eV
wavevector along x at that excess: 1.326 1/nm
absorption, forbidden-edge formula: 620.5 1/cm
absorption, full bands, E perp. c, edge pair: 549.3 1/cm
absorption, full bands, E par. c, edge pair: 1.048 1/cm
absorption if edge were allowed: 5.402e+04 1/cm
allowed/forbidden ratio: 87.05
neglected: full-band/formula ratio at excess: 0.8852
static permittivity (rough): 10
neglected: exciton Rydberg: 42.49 meV
neglected: Coulomb factor at excess: 3.716
photon wavevector: 0.03851 1/nm
neglected: (photon/carrier wavevector)^2: 0.0008435
phonon energy (rough): 50 meV
temperature: 300 K
rms polar displacement estimate: 5.912 pm
|V_x| at k=0 with that displacement: 0.003844 eV nm
neglected: displaced/k-linear strength: 0.004832
tin s-p atomic dipole length (rough): 0.05 nm
neglected: slope ratio with atomic dipoles: 0.9559
all tests passed
```
